# Momentum relaxation time and lifetime broadening in a silicon inversion layer

## Question

A silicon MOS inversion layer on a (001) surface at 300 K has a low-field electron mobility \(\mu=500\ \mathrm{cm^2/(V\,s)}\). In the lowest subband the effective mass for motion along the surface is \(m=0.19\,m_0\) in every direction. The electron density is \(n=5\times10^{12}\ \mathrm{cm^{-2}}\) and the depletion charge density, in elementary charges, is \(N_d=1\times10^{12}\ \mathrm{cm^{-2}}\). These are rough typical values.

Take \(e>0\) as the elementary charge, \(F\) as the magnitude of an electric field and mobility as drift speed divided by field. In parts (a) to (d) all electrons are in the lowest subband and share one relaxation time.

## Part (a)

*Relate the momentum relaxation time \(\tau_m\) to the mobility, and calculate it.*

**Answer.** Let \(P\) be the total momentum of \(N\) electrons along the direction of the electric force. The force adds momentum at the rate \(NeF\). By definition of \(\tau_m\), scattering removes it at the rate \(P/\tau_m\):

\[
\frac{dP}{dt}=NeF-\frac{P}{\tau_m}.
\]

In the steady state the left side is zero, so \(P=NeF\tau_m\). The drift speed is the momentum per electron divided by the mass:

\[
v_d=\frac{P}{Nm}=\frac{eF\tau_m}{m},\qquad
\mu=\frac{v_d}{F}=\frac{e\tau_m}{m},\qquad
\tau_m=\frac{\mu m}{e}.
\]

The equilibrium distribution has not entered, so the result holds for a dilute or a degenerate layer, provided that \(\tau_m\) is the same at all energies.

Since \(1\ \mathrm{cm^2}=10^{-4}\ \mathrm{m^2}\), the mobility is \(0.05\ \mathrm{m^2/(V\,s)}\). The mass is \(0.19\times9.109\times10^{-31}\ \mathrm{kg}=1.731\times10^{-31}\ \mathrm{kg}\). Hence

\[
\tau_m=\frac{0.05\times1.731\times10^{-31}}{1.602\times10^{-19}}\ \mathrm{s}
=5.40\times10^{-14}\ \mathrm{s}=54.0\ \mathrm{fs}.
\]

## Part (b)

*Broadening depends on the lifetime \(\tau_q\) of a momentum state. Express \(1/\tau_q\) and \(1/\tau_m\) through the angular scattering rate, and find when they are equal.*

**Answer.** Let scattering be elastic, and let \(W(\theta)\,d\theta\) be the rate of scattering through an angle between \(\theta\) and \(\theta+d\theta\). Every event removes the electron from its initial state, so

\[
\frac1{\tau_q}=\int_{-\pi}^{\pi}W(\theta)\,d\theta .
\]

An event through \(\theta\) changes the momentum component along the original direction from \(p\) to \(p\cos\theta\), a loss of \(p(1-\cos\theta)\). If \(W(\theta)=W(-\theta)\), the sideways components cancel on average. The momentum therefore decays at the rate

\[
\frac1{\tau_m}=\int_{-\pi}^{\pi}W(\theta)(1-\cos\theta)\,d\theta .
\]

The exclusion principle does not alter these rates in the equation for the occupations. For elastic scattering between states with occupations \(f\) and \(f'\), the net flow is proportional to \(f(1-f')-f'(1-f)=f-f'\), because the products cancel.

Subtracting the two integrals gives

\[
\frac1{\tau_q}-\frac1{\tau_m}=\int_{-\pi}^{\pi}W(\theta)\cos\theta\,d\theta .
\]

The times are equal when this integral vanishes. Isotropic scattering, with constant \(W\), meets the condition. If small angles dominate, the integral is positive and \(\tau_q<\tau_m\): many events end the state's life while barely turning the electron. Mobility alone therefore does not determine the broadening.

## Part (c)

*Find the energy profile of a state whose occupation probability decays as \(e^{-t/\tau_q}\). Calculate its full width at half maximum, \(\Gamma\), for isotropic scattering.*

**Answer.** Probability is the squared magnitude of an amplitude, so the amplitude decays at half the rate. For a state centred at energy \(E_0\),

\[
a(t)=e^{-iE_0t/\hbar}\,e^{-t/(2\tau_q)},\qquad t>0 .
\]

Now expand the state in the true energy eigenstates, and let \(A(E)\,dE\) be its weight between \(E\) and \(E+dE\). The amplitude for finding the state unchanged is \(a(t)=\int A(E)e^{-iEt/\hbar}dE\). Since \(A\) is real, \(a(-t)=a^*(t)\). Inverting the Fourier transform and joining the two halves of the time axis gives

\[
A(E)=\frac1{2\pi\hbar}\int_{-\infty}^{\infty}a(t)e^{iEt/\hbar}dt
=\frac1{\pi\hbar}\,\mathrm{Re}\int_0^\infty e^{i(E-E_0)t/\hbar-t/(2\tau_q)}\,dt .
\]

The exponential integrates to \(1/[1/(2\tau_q)-i(E-E_0)/\hbar]\). Taking the real part and multiplying numerator and denominator by \(\hbar^2\),

\[
A(E)=\frac1\pi\,\frac{\hbar/(2\tau_q)}{(E-E_0)^2+[\hbar/(2\tau_q)]^2}.
\]

This Lorentzian falls to half its peak when \(|E-E_0|=\hbar/(2\tau_q)\). The full width is twice that distance, \(\Gamma=\hbar/\tau_q\). For isotropic scattering \(\tau_q=\tau_m\), and part (a) gives

\[
\Gamma=\frac{\hbar}{\tau_m}=\frac{\hbar e}{\mu m}.
\]

Numerically,

\[
\Gamma=\frac{1.0546\times10^{-34}\ \mathrm{J\,s}}{5.401\times10^{-14}\ \mathrm{s}}
=1.95\times10^{-21}\ \mathrm{J}=12.2\ \mathrm{meV}.
\]

The half width is 6.1 meV. A quoted broadening must say which of the two is meant.

The link between decay and width can be tested without assuming exponential decay. Couple one level equally to 2001 evenly spaced levels, with spacing \(0.05\,\Gamma\) and total span \(100\,\Gamma\), and choose the coupling so that the golden rule gives the decay rate \(\Gamma/\hbar\). Diagonalization gives a survival probability of 0.370 at \(t=\hbar/\Gamma\), against \(e^{-1}=0.368\), and a full width of \(1.025\,\Gamma\) read from the weights of the eigenstates (about \(1.01\,\Gamma\) if each weight is divided by the local level spacing). The discrete, finite band is only an approximation to a continuum.

The Lorentzian requires a decay rate that is nearly constant over the width. This fails for electrons within about \(\Gamma\) of the subband edge, because there are no states of this subband below the edge to decay into. At 300 K and this density, roughly a third of the electrons in the subband lie in that range.

## Part (d)

*Compare \(\Gamma\) with the thermal energy. For an electron of kinetic energy \(E=k_BT\), find the mean free path \(l\) and the product \(kl\), where \(k\) is the wave number. At what field does an electron gain \(k_BT\) over one mean free path?*

**Answer.** At 300 K, \(k_BT=25.85\ \mathrm{meV}\), so \(\Gamma/k_BT=0.47\). The broadening is smaller than the thermal energy, but not negligible beside it.

The speed is \(v=\sqrt{2k_BT/m}=2.19\times10^7\ \mathrm{cm/s}\), and

\[
l=v\tau_m=(2.188\times10^7\ \mathrm{cm/s})(5.401\times10^{-14}\ \mathrm{s})
=1.18\times10^{-6}\ \mathrm{cm}=11.8\ \mathrm{nm}.
\]

With \(k=mv/\hbar\) and \(E=mv^2/2\),

\[
kl=\frac{mv^2\tau_m}{\hbar}=\frac{2E\tau_m}{\hbar}
=\frac{2E}{\Gamma}=\frac{2\times25.85}{12.19}=4.2 .
\]

The last form in \(\Gamma\) uses isotropic scattering. A description by electrons moving freely between collisions needs \(kl\gg1\). Here it is reasonable but not sharply justified, and it worsens for slower electrons because \(kl\) is proportional to \(E\).

The requested field follows from \(eFl=k_BT\):

\[
F=\frac{25.85\ \mathrm{mV}}{11.82\ \mathrm{nm}}=2.19\ \mathrm{mV/nm}=21.9\ \mathrm{kV/cm}.
\]

This field is not a threshold for carrier heating. Electrons usually lose energy more slowly than momentum, so heating is already noticeable at several kV/cm. At 21.9 kV/cm the low-field mobility is a doubtful guide.

## Part (e)

*Suppose instead that charged centres at the oxide interface cause all the scattering, and that electrons with \(E=k_BT\) still have \(\tau_m=54.0\ \mathrm{fs}\). Estimate \(\tau_q\) and \(\Gamma\) at this energy. The relative permittivities are 11.7 for silicon and 3.9 for the oxide.*

**Answer.** First find how far the electrons lie from the charges. An electron at some depth feels the depletion charge and the part of the inversion charge lying deeper than itself. Averaged over the layer, that part is one half, so the mean confining field is

\[
F_s=\frac{e(N_d+n/2)}{11.7\,\varepsilon_0}=0.541\ \mathrm{MV/cm}=54.1\ \mathrm{mV/nm}.
\]

Model the confinement by the potential energy \(eF_sz\) with a hard wall at \(z=0\). The virial theorem gives twice the mean kinetic energy as \(eF_s\bar z\). The total energy is therefore \(E_1=\tfrac12eF_s\bar z+eF_s\bar z=\tfrac32eF_s\bar z\). Solving the Schrödinger equation in this well with the mass \(0.916\,m_0\) normal to the surface gives \(E_1=115.9\ \mathrm{meV}\). Thus

\[
\bar z=\frac{2E_1}{3eF_s}=\frac{2\times115.9}{3\times54.1}\ \mathrm{nm}=1.43\ \mathrm{nm}.
\]

Next find the screened potential, taking the gate to be far enough away to ignore. A charge sheet \(\sigma_q\) of wave number \(q\) at the interface produces a potential that decays as \(e^{-q|z|}\) on both sides. The jump in electric displacement gives its value at the sheet, \(\phi=\sigma_q/[\varepsilon_0(11.7+3.9)q]\). At the electrons it is smaller by \(e^{-q\bar z}\).

The electrons respond with a charge \(-e^2(dn/dE_F)\phi\), where \(E_F\) is the Fermi level. Approximating their own potential by that of a sheet at the interface,

\[
\phi=\frac{\sigma_qe^{-q\bar z}-e^2(dn/dE_F)\phi}{\varepsilon_0(11.7+3.9)q}
\quad\Rightarrow\quad
\phi=\frac{\sigma_qe^{-q\bar z}}{\varepsilon_0(11.7+3.9)(q+q_s)},
\]

\[
q_s=\frac{e^2}{\varepsilon_0(11.7+3.9)}\frac{dn}{dE_F}=1.67\ \mathrm{nm^{-1}}.
\]

The number uses Fermi filling of the subbands in this well. The golden rule makes the scattering rate proportional to \(\phi^2\). In elastic scattering through \(\theta\), the wave vector changes by \(q=2k|\sin(\theta/2)|\), so

\[
W(\theta)\propto\left[\frac{e^{-q\bar z}}{q+q_s}\right]^2,\qquad k=0.359\ \mathrm{nm^{-1}}.
\]

This is largest at small angles. In this simplified model, numerical integration of the expressions in part (b) gives \(\tau_m/\tau_q=2.28\). With the assumed \(\tau_m=54.0\ \mathrm{fs}\) at this energy,

\[
\tau_q=\frac{54.0}{2.28}\ \mathrm{fs}\approx24\ \mathrm{fs},\qquad
\Gamma=2.28\times12.19\ \mathrm{meV}\approx28\ \mathrm{meV}.
\]

This \(\Gamma\) exceeds the electron's kinetic energy, so it indicates the size of the broadening and is not an exact full width. These numbers also overstate the preference for small angles. The electrons' own charge lies at a depth of about 1.4 nm, not at the interface, and electrons respond less to short waves than to long ones. Both effects weaken the screening at large \(q\) and so strengthen scattering through large angles. Including them, together with the spread of the layer in depth, lowers the ratio to about 1.5 and \(\Gamma\) to roughly 19 meV. The simplified model thus shows the direction of the effect but exaggerates its size.

The result also differs from that at a fixed mobility. Since \(W\) falls as \(q\) grows, faster electrons scatter less and \(\tau_m\) rises with energy, so a mobility of \(500\ \mathrm{cm^2/(V\,s)}\) would fix only an average of \(\tau_m\). Part (f) shows for \(\tau_m\propto E\) that the value at \(E=k_BT\) is then well below the average. Holding the mobility fixed would therefore make \(\Gamma\) at this energy larger still. In the opposite limit, \(k\to0\), \(q\) vanishes for every angle, \(W\) becomes constant and the ratio tends to one.

That mobility is governed by \(\tau_m\) can be tested with this same \(W(\theta)\). Scale it to give \(\tau_m=54.0\ \mathrm{fs}\) at every energy and solve the linearized Boltzmann equation. The mobility is \(500.00\ \mathrm{cm^2/(V\,s)}\) both for a Fermi level \(4k_BT\) below the subband edge and for one \(6k_BT\) above it.

## Part (f)

*Estimate separately how the answer to part (c) changes if (i) higher subbands are occupied, (ii) \(\tau_m\) is proportional to kinetic energy, or (iii) the device runs at 360 K with mobility varying as \(T^{-1.5}\). Return to isotropic scattering, and hold the mobility at 500 cm²/(V s) in (i) and (ii). Then assess the result for a real transistor.*

**Answer.** (i) In the well of part (e), the lowest subband of the four other valleys lies 79.9 meV above the ground subband. This is more than six times \(\Gamma\). In a well shaped self-consistently by the electrons' own charge the gap is about 68 meV, or 5.5 times \(\Gamma\). Either way the two remain distinct. Fermi filling nevertheless puts a fraction 0.228 of the electrons in these valleys, which have more states per unit energy.

Their masses along the surface are \(0.19\,m_0\) and \(0.916\,m_0\). Two valleys have the heavy direction along \(x\) and two along \(y\), so their mean inverse mass is

\[
\frac1{m_c}=\frac1{2m_0}\left(\frac1{0.19}+\frac1{0.916}\right),\qquad m_c=0.315\,m_0 .
\]

With one relaxation time for all electrons, \(\mu=e\tau_m\langle1/m\rangle\), where

\[
\left\langle\frac{m_0}{m}\right\rangle=\frac{0.772}{0.19}+\frac{0.228}{0.3147}=4.79 .
\]

This replaces \(1/0.19=5.26\). The relaxation time rises to \(54.0\times5.26/4.79=59\ \mathrm{fs}\), and \(\Gamma\) falls to 11.1 meV, 9% below the answer to part (c).

(ii) Let \(f_0(E)\) be the equilibrium occupation. To first order in the field, the change in occupation is \(\delta f=eF\tau_m(E)v_x(-df_0/dE)\), with \(x\) along the force. The drift speed is the sum of \(v_x\delta f\) divided by the sum of \(f_0\). In two dimensions the density of states is constant and \(v_x^2\) averages to \(E/m\) over direction. Integrating the denominator by parts, \(\int f_0\,dE=\int E(-df_0/dE)\,dE\), so

\[
\mu=\frac{e\langle\tau_m\rangle}{m},\qquad
\langle\tau_m\rangle=\frac{\int_0^\infty\tau_m(E)\,E\,(-df_0/dE)\,dE}{\int_0^\infty E\,(-df_0/dE)\,dE}.
\]

For \(\tau_m\propto E\) in a dilute layer, \(f_0\propto e^{-E/k_BT}\), and the average is \(2!/1!=2\) times the value at \(E=k_BT\). With the subband filling found in (i), the Fermi level is 9.3 meV above the lowest subband edge. Applying the formula to the electrons of that subband alone, the factor is 2.49. The mobility fixes the average at 54.0 fs, so at \(E=k_BT\) the estimate \(\hbar/\tau_m\) is \(2.49\times12.19\approx30\ \mathrm{meV}\). In this model it falls as \(1/E\) for faster electrons. Because it exceeds the electron's kinetic energy and the decay rate varies strongly over such a range, it indicates the size of the broadening but is not an exact full width at half maximum.

(iii) The mobility becomes \(500\,(300/360)^{1.5}=380\ \mathrm{cm^2/(V\,s)}\). Then \(\tau_m=41\ \mathrm{fs}\) and \(\Gamma=16\ \mathrm{meV}\).

**The real device.** A mobility of a few hundred \(\mathrm{cm^2/(V\,s)}\) at a confining field near 0.5 MV/cm is typical of electrons in unstrained silicon transistors, so the inputs are ordinary ones. Real layers combine phonon, interface-roughness and charged-centre scattering, which breaks the assumption of a single isotropic, energy-independent rate. If \(\tau_m\) were proportional to energy, the estimated width \(\hbar/\tau_m\) at \(E=k_BT\) would more than double, whereas the occupied higher subbands change it by about a tenth. Scattering by charged centres alone is also a limiting case: with the improved screening described in part (e) it would take roughly \(2\times10^{12}\) centres per \(\mathrm{cm^2}\) to give \(\tau_m=54\ \mathrm{fs}\) at \(E=k_BT\) (about \(10^{13}\) with the simplified sheet screening), far more than a good oxide interface holds. The corrections are not independent and should not be added. The well is also not self-consistent: letting the electrons' own charge shape it raises the fraction in the four other valleys to about 0.30 and \(\tau_m\) in (i) to about 61 fs. Energy exchange with phonons has not been sized. A fair statement is that \(\tau_m\) is about 54 to 61 fs at 300 K within the one-time models, while \(\Gamma\approx12\ \mathrm{meV}\) is the isotropic estimate of the width. The true width depends on the mix of scattering mechanisms and on the electron's energy, and mobility alone does not fix it. In a channel only a few tens of nanometres long, the 11.8 nm mean free path is no longer small beside the channel length, and a local mobility does not by itself determine the current.

The remaining values are listed in the numerical output.

## Computed values

```
Elementary charge: 1.60218e-19 C
Electron rest mass: 9.10938e-31 kg
Reduced Planck constant: 1.05457e-34 J s
Mobility: 500 cm2/(V s)
Mobility in SI: 0.05 m2/(V s)
Mass ratio m/m0: 0.19
Effective mass: 1.731e-31 kg
Relaxation time: 54.01 fs
Relaxation time in SI: 5.401e-14 s
Full width Gamma: 12.19 meV
Full width Gamma in SI: 1.952e-21 J
Half width: 6.093 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
Gamma/kT: 0.471
Speed at E = kT: 2.188e+07 cm/s
Mean free path at E = kT: 11.82 nm
Wave number at E = kT: 0.3591 1/nm
Product k l at E = kT: 4.243
Field giving kT per mean free path: 21.88 kV/cm
Boltzmann mobility, eta=-4: 500.00 cm2/(V s)
Boltzmann mobility, eta=6: 500.00 cm2/(V s)
Level model: survival at t = tau: 0.3702
Exponential law at t = tau: 0.3679
Level model: full width / golden-rule width: 1.025
Inversion density: 5e+12 cm^-2
Depletion charge density: 1e+12 cm^-2
Relative permittivity, silicon: 11.7
Relative permittivity, oxide: 3.9
Mean surface field: 0.541 MV/cm
Longitudinal mass ratio: 0.916
Fourfold-valley conductivity mass ratio: 0.3147
Lowest subband energy: 115.9 meV
Next twofold subband above lowest: 86.8 meV
Fourfold subband above lowest: 79.9 meV
Fermi level minus lowest subband: 9.3 meV
Fraction in lowest subband: 0.729
Fraction in fourfold valleys: 0.228
Many-subband relaxation time: 59.4 fs
Many-subband Gamma: 11.09 meV
Mean depth of lowest subband: 1.43 nm
Screening wave number: 1.674 1/nm
Coulomb tau_m/tau_q at E = kT: 2.28
Coulomb state lifetime tau_q: 23.7 fs
Coulomb Gamma: 27.8 meV
tau proportional to E: mean tau / tau(kT): 2.49
tau proportional to E: Gamma at kT: 30.3 meV
Warm device temperature: 360 K
Assumed mobility exponent: -1.5
Warm mobility: 380 cm2/(V s)
Warm relaxation time: 41.1 fs
Warm Gamma: 16.0 meV
```
